# Error-function conductance updates and the most linear staircase in ferroelectric tunnel junctions: test program

```python
# Result under test: independent parallel grains with Gaussian switching
# thresholds (mean mu, deviation sigma) give, after positive pulses of largest
# amplitude V, G = Goff + (Gon-Goff)*[1+erf((V-mu)/(sqrt(2)*sigma))]/2.
# Equal-step staircases have the most nearly equal increments if centred on mu.
# share = fraction of grains that are up; z = (V-mu)/sigma;
# w = half-width of the staircase in units of sigma; h = step in units of sigma.
import numpy as np
from scipy.special import erf, erfinv, ndtr
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import epsilon_0, e, h as planck, hbar, m_e

rng = np.random.default_rng(12345)
mu, sigma = 1.0, 0.2                  # V
g_off, g_on = 20.0, 100.0             # pS, whole device
film_nm, side_nm, grain_nm = 5.0, 1000.0, 10.0
n_grains = int(round((side_nm / grain_nm) ** 2))


def share(V):
    return 0.5 * (1 + erf((np.asarray(V) - mu) / (np.sqrt(2) * sigma)))


def density(z):
    return np.exp(-z * z / 2) / np.sqrt(2 * np.pi)


def evenness(values):
    steps = np.diff(values)
    return steps.min() / steps.max()


# --- Grain-by-grain simulation of arbitrary pulse sequences ---
n_sim = 1_000_000
v_up = rng.normal(mu, sigma, n_sim)
mu_down, sigma_down = 0.9, 0.25
v_down = rng.normal(mu_down, sigma_down, n_sim)


def apply_pulse(up, V):
    return up | (v_up < V) if V > 0 else up & ~(v_down < -V)


up = np.zeros(n_sim, bool)
largest = 0.0
for V in [0.7, 0.9, 0.9, 0.8, 1.05, 1.0, 1.3]:
    up = apply_pulse(up, V)
    largest = max(largest, V)
    g_sim = np.where(up, g_on, g_off).mean()
    g_formula = g_off + (g_on - g_off) * share(largest)
    assert abs(g_sim - g_formula) < 0.0025 * (g_on - g_off)
for U in [0.7, 1.0]:
    up = apply_pulse(up, -U)
    kept = 1 - ndtr((U - mu_down) / sigma_down)
    assert abs(up.mean() - share(1.3) * kept) < 0.0025

# --- Local slope: logarithmic derivative, and its zero at mu ---
d = 1e-3
for V in [0.75, 1.0, 1.2]:
    s_plus = (share(V + 2 * d) - share(V)) / (2 * d)
    s_minus = (share(V) - share(V - 2 * d)) / (2 * d)
    log_slope = (np.log(s_plus) - np.log(s_minus)) / (2 * d)
    assert abs(log_slope + (V - mu) / sigma**2) < 2e-3


# --- Finite increments: concavity of the logarithm and best centring ---
def increment(z, h):
    return ndtr(z + h / 2) - ndtr(z - h / 2)


def window_mean(z, h):
    a, b = z - h / 2, z + h / 2
    return quad(lambda x: x * density(x), a, b)[0] / quad(density, a, b)[0]


for z in [-1.3, 0.0, 0.7, 2.0]:
    for h in [0.25, 1.0]:
        a, b, m = z - h / 2, z + h / 2, window_mean(z, h)
        fd = (np.log(increment(z + d, h)) - np.log(increment(z - d, h))) / (2*d)
        assert abs(fd + m) < 1e-5
        fd_m = (window_mean(z + d, h) - window_mean(z - d, h)) / (2 * d)
        rate = (density(b)*(b - m) + density(a)*(m - a)) / increment(z, h)
        assert abs(fd_m - rate) < 1e-5 and fd_m > 0

offsets = np.linspace(-2, 2, 401)
for n_steps, h in [(2, 1.0), (5, 0.8), (8, 0.25), (9, 0.4)]:
    ratios = []
    for c in offsets:
        centres = c + (np.arange(n_steps) - (n_steps - 1) / 2) * h
        inc = increment(centres, h)
        ratios.append(inc.min() / inc.max())
    assert abs(offsets[int(np.argmax(ratios))]) < 1e-9

# --- Fine-step trade-off and deviation from the end-to-end line ---
tradeoff = []
for w in [0.5, 1.0, 1.5, 2.0]:
    f = share(mu + sigma * np.linspace(-w, w, 4001))
    r, used = evenness(f), f[-1] - f[0]
    assert abs(r - np.exp(-w * w / 2)) < 2e-3
    assert abs(used - erf(np.sqrt(np.log(1 / r)))) < 2e-3
    tradeoff.append((w, r, used))


def line_deviation(w):
    z = np.linspace(-w, w, 20001)
    f = ndtr(z)
    line = f[0] + (f[-1] - f[0]) * (z + w) / (2 * w)
    return np.max(np.abs(f - line)) / (f[-1] - f[0])


assert abs(line_deviation(0.1) / (0.1**2 / (18 * np.sqrt(3))) - 1) < 0.01

# --- Worked staircase, displaced staircase, equal-increment amplitudes ---
stairs = np.linspace(0.8, 1.2, 9)
f_stairs = share(stairs)
g_stairs = g_off + (g_on - g_off) * f_stairs
displaced = stairs - 0.2
f_equal = np.linspace(f_stairs[0], f_stairs[-1], 9)
v_equal = mu + np.sqrt(2) * sigma * erfinv(2 * f_equal - 1)
up = np.zeros(n_sim, bool)
f_sim = []
for V in v_equal:
    up = apply_pulse(up, V)
    f_sim.append(up.mean())
assert np.max(np.abs(np.diff(f_sim) - (f_equal[1] - f_equal[0]))) < 0.002

# --- Scatter between devices from the finite number of grains ---
p_mid = share(1.05) - share(1.0)
counts = []
for _ in range(2500):
    v = rng.normal(mu, sigma, n_grains)
    counts.append(np.count_nonzero((v >= 1.0) & (v < 1.05)))
scatter = np.sqrt((1 - p_mid) / (n_grains * p_mid))
# sampling error of a standard deviation from 2500 devices is about 1.4 percent
assert abs(np.std(counts) / np.mean(counts) / scatter - 1) < 0.07

# --- Finite switching time: time = t0*exp(L*(300 K/T)*(threshold/V)^2) ---
pulse_s, attempt_s, t_hot = 1e-6, 1e-12, 358.0
log_time = np.log(pulse_s / attempt_s)
v_grid = np.linspace(mu - 4.99 * sigma, mu + 4.99 * sigma, 20001)
weight = density((v_grid - mu) / sigma)
weight /= weight.sum()


def kinetic_share(pulses, L, T=300.0):
    dose = np.zeros_like(v_grid)
    for V in pulses:
        arg = L * (1 - (300.0 / T) * (v_grid / V) ** 2)
        dose += np.exp(np.minimum(arg, 50))
    return float(np.sum(weight * (1 - np.exp(-dose))))


shrink = np.sqrt(300.0 / t_hot)
for V in [0.8, 1.0, 1.2]:
    assert abs(kinetic_share([V], 3000.0) - share(V)) < 2e-3
    hot = ndtr((V - mu * shrink) / (sigma * shrink))
    assert abs(kinetic_share([V], 3000.0, t_hot) - hot) < 2e-3
f_kin = np.array([kinetic_share(stairs[:k + 1], log_time) for k in range(9)])
once = kinetic_share([1.0], log_time)
twice = kinetic_share([1.0, 1.0], log_time)
f_hot = ndtr((stairs - mu * shrink) / (sigma * shrink))

# --- Coupling through a fully shared imperfectly screening layer ---
p_r, screen_nm = 15.0, 0.01           # uC/cm2; thickness over permittivity
b = 2 * (p_r * 1e-2) * (screen_nm * 1e-9) / epsilon_0


def coupled_share(V):
    return brentq(lambda f: f - share(V - b * f), 0, 1, xtol=1e-14)


ordered = np.sort(v_up) + b * np.arange(n_sim) / n_sim
for V in [0.9, 1.1, 1.4]:
    assert abs(np.searchsorted(ordered, V) / n_sim - coupled_share(V)) < 0.0025
v_lo, v_hi = 0.8 + b * f_stairs[0], 1.2 + b * f_stairs[-1]
f_fine = [coupled_share(V) for V in np.linspace(v_lo, v_hi, 401)]
edge_to_centre = (b + sigma / density(0)) / (b + sigma / density(1))
assert abs(evenness(f_fine) - edge_to_centre) < 0.01
f_coupled = [coupled_share(V) for V in np.linspace(v_lo, v_hi, 9)]
assert evenness(f_coupled) > evenness(f_stairs)

# --- Conductance scale by direct tunnelling through a rectangular barrier ---
barrier_ev, mass = 1.5, 0.15
kappa = np.sqrt(2 * mass * m_e * barrier_ev * e) / hbar
thick = film_nm * 1e-9
lateral = quad(lambda k: k / np.pi * np.exp(-k * k * film_nm / (kappa * 1e-9)),
               0, np.inf)[0]          # both spins, per nm2
assert abs(lateral / (kappa * 1e-9 / (2 * np.pi * film_nm)) - 1) < 1e-6
g_tunnel = e**2 / planck * lateral * side_nm**2 * np.exp(-2 * kappa * thick)

v_erase, v_read, breakdown = 1.8, 0.1, 5.0
erase_field = v_erase / film_nm * 10  # 1 V/nm = 10 MV/cm

print(f"threshold mean {mu:.2f} V, deviation {sigma:.2f} V")
print(f"conductance all down {g_off:.0f} pS, all up {g_on:.0f} pS")
print(f"film {film_nm:.0f} nm, side {side_nm:.0f} nm, grain {grain_nm:.0f} nm")
print(f"number of grains {n_grains}")
print(f"mean switching field {mu / film_nm * 10:.1f} MV/cm")
print("pulse (V), up share, conductance (pS), increment (pS)")
for k in range(9):
    inc = "preset" if k == 0 else f"{g_stairs[k] - g_stairs[k-1]:.2f}"
    print(f"  {stairs[k]:.2f}  {f_stairs[k]:.4f}  {g_stairs[k]:.2f}  {inc}")
print(f"centred: smallest/largest increment {evenness(f_stairs):.3f}")
print(f"centred: used share of range {f_stairs[-1] - f_stairs[0]:.3f}")
print(f"displaced staircase {displaced[0]:.1f} to {displaced[-1]:.1f} V:")
print(f"  smallest/largest increment {evenness(share(displaced)):.3f}")
print(f"  used share {share(displaced[-1]) - share(displaced[0]):.3f}")
print("fine steps: w, smallest/largest, used share")
for w, r, used in tradeoff:
    print(f"  {w:.1f}  {r:.3f}  {used:.3f}")
print(f"line deviation at w=1: {100*line_deviation(1.0):.2f} % of used range")
print(f"  small-w formula: {100/(18*np.sqrt(3)):.2f} %")
print("equal-increment amplitudes (V):")
print("  " + " ".join(f"{V:.3f}" for V in v_equal[:5]))
print("  " + " ".join(f"{V:.3f}" for V in v_equal[5:]))
print(f"equal increment {(g_on-g_off)*(f_equal[1]-f_equal[0]):.2f} pS")
print(f"grain scatter of the 1.00-1.05 V increment {100*scatter:.1f} %")
print(f"pulse width {pulse_s*1e6:.0f} us, attempt time {attempt_s*1e12:.0f} ps")
print(f"kinetic share, one 1.0 V pulse {once:.3f}, two {twice:.3f}")
print(f"kinetic staircase: share at 1.0 V {f_kin[4]:.3f}")
print(f"  smallest/largest increment {evenness(f_kin):.3f}")
print(f"at {t_hot:.0f} K (from 300 K): mean threshold {mu*shrink:.3f} V")
print(f"  smallest/largest increment in the limit of large L {evenness(f_hot):.3f}")
print(f"polarization {p_r:.0f} uC/cm2, screening {screen_nm:.2f} nm")
print(f"fully shared coupling voltage b {b:.3f} V")
print(f"  same share needs {v_lo:.3f} to {v_hi:.3f} V")
print(f"  smallest/largest increment of share, not conductance {evenness(f_coupled):.3f}")
print(f"erase {v_erase:.1f} V: field {erase_field:.1f} MV/cm")
print(f"  over rough breakdown {breakdown:.0f} MV/cm: {erase_field/breakdown:.2f}")
print(f"  share left up by erase (uncoupled, large L, same mu, sigma) {1-share(v_erase):.1e}")
print(f"share with threshold below {v_read:.1f} V read {share(v_read):.1e}")
print(f"tunnel estimate ({barrier_ev:.1f} eV, mass {mass:.2f} m_e) "
      f"{g_tunnel*1e12:.0f} pS")
print("OK")
```

It prints:

```
threshold mean 1.00 V, deviation 0.20 V
conductance all down 20 pS, all up 100 pS
film 5 nm, side 1000 nm, grain 10 nm
number of grains 10000
mean switching field 2.0 MV/cm
pulse (V), up share, conductance (pS), increment (pS)
  0.80  0.1587  32.69  preset
  0.85  0.2266  38.13  5.44
  0.90  0.3085  44.68  6.55
  0.95  0.4013  52.10  7.42
  1.00  0.5000  60.00  7.90
  1.05  0.5987  67.90  7.90
  1.10  0.6915  75.32  7.42
  1.15  0.7734  81.87  6.55
  1.20  0.8413  87.31  5.44
centred: smallest/largest increment 0.689
centred: used share of range 0.683
displaced staircase 0.6 to 1.0 V:
  smallest/largest increment 0.175
  used share 0.477
fine steps: w, smallest/largest, used share
  0.5  0.883  0.383
  1.0  0.607  0.683
  1.5  0.325  0.866
  2.0  0.135  0.954
line deviation at w=1: 3.09 % of used range
  small-w formula: 3.21 %
equal-increment amplitudes (V):
  0.800 0.861 0.912 0.957 1.000
  1.043 1.088 1.139 1.200
equal increment 6.83 pS
grain scatter of the 1.00-1.05 V increment 3.0 %
pulse width 1 us, attempt time 1 ps
kinetic share, one 1.0 V pulse 0.538, two 0.585
kinetic staircase: share at 1.0 V 0.553
  smallest/largest increment 0.591
at 358 K (from 300 K): mean threshold 0.915 V
  smallest/largest increment in the limit of large L 0.369
polarization 15 uC/cm2, screening 0.01 nm
fully shared coupling voltage b 0.339 V
  same share needs 0.854 to 1.485 V
  smallest/largest increment of share, not conductance 0.791
erase 1.8 V: field 3.6 MV/cm
  over rough breakdown 5 MV/cm: 0.72
  share left up by erase (uncoupled, large L, same mu, sigma) 3.2e-05
share with threshold below 0.1 V read 3.4e-06
tunnel estimate (1.5 eV, mass 0.15 m_e) 84 pS
OK
```
